**Flat-band capacitance of silicon and the Debye length**

The program tests C_s = ε_s/L_D, where C_s is the silicon capacitance per area at flat band, ε_s the permittivity and L_D = √(ε_s kT/(q²p0)) the Debye length for bulk majority density p0. It solves the full nonlinear Poisson-Boltzmann equation by finite volumes and differentiates the surface potential with respect to gate charge. Assertions cover three pairs of doping and temperature, the exponential potential profile, two-carrier screening, a contact at finite depth, bias away from flat band, and the series connection with a meshed oxide. For 10¹⁶ cm⁻³ acceptors at 300 K the output gives L_D = 40.88 nm and C_s = 0.2534 µF/cm². With 10 nm of SiO2 the total is 0.1461 µF/cm², or 42 % of the oxide capacitance. Further assertions test the formulas behind the estimates for quantum exclusion at the wall, hole correlation, incomplete ionisation and Fermi-Dirac statistics. The quantum wall changes C_s by about −3 %, while a 10 mV error in surface potential changes it by 12 to 14 %. The hole-correlation figure of about +1.5 % is for a uniform bulk hole gas. It leaves out the oxide interface, where image repulsion and missing screening cancel most of the increase.

## Program and output

```python
"""
Result under test: the flat-band capacitance per area of uniformly doped
silicon is C_s = eps_si / L_D, with L_D = sqrt(eps_si k T / (q^2 p0)).
p0: bulk majority (hole) density; n0: bulk electron density; T: temperature;
phi: potential relative to the bulk; u = q phi / (k T).
The reference side is a finite-volume solution of the full nonlinear
Poisson-Boltzmann equation, differentiated with respect to gate charge.
Internal quantities are in SI units unless a comment states otherwise.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q, kB, eps0 = const.e, const.k, const.epsilon_0
EPS_SI, EPS_OX = 11.7 * eps0, 3.9 * eps0   # rough usual permittivities


def debye_length(density, temperature):
    return np.sqrt(EPS_SI * kB * temperature / (q**2 * density))


def solve_potential(gate_charge, holes, electrons, temperature, depth,
                    oxide=0.0, hole_profile=None):
    """Nonlinear solution; phi = 0 at the back contact, charge on the gate."""
    s = np.linspace(0.0, 1.0, 4001)
    x = depth * np.sinh(6 * s) / np.sinh(6.0)
    if oxide > 0:
        x = np.concatenate((np.linspace(-oxide, 0.0, 21)[:-1], x))
    step = np.diff(x)
    in_silicon = x[:-1] >= 0
    link = np.where(in_silicon, EPS_SI, EPS_OX) / step
    half = np.where(in_silicon, step / 2, 0.0)
    cell = np.append(half, 0.0) + np.append(0.0, half)
    profile = np.ones_like(x) if hole_profile is None else hole_profile(x)
    vt = kB * temperature / q
    phi = np.zeros_like(x)
    m = len(x) - 1
    for _ in range(60):
        p = holes * profile * np.exp(-phi / vt)
        n = electrons * np.exp(phi / vt)
        rho = q * (p - n - (holes - electrons))
        flux = link * np.diff(phi)
        residual = np.append(flux, 0.0) - np.append(0.0, flux) + cell * rho
        residual[0] += gate_charge
        diagonal = (-(np.append(link, 0.0) + np.append(0.0, link))
                    - cell * q * (p + n) / vt)
        bands = np.zeros((3, m))
        bands[0, 1:] = link[:m - 1]
        bands[1] = diagonal[:m]
        bands[2, :-1] = link[:m - 1]
        change = solve_banded((1, 1), bands, -residual[:m])
        phi[:m] += change
        if np.max(np.abs(change)) < 1e-9 * vt:
            return x, phi
    raise RuntimeError("Newton iteration did not converge")


def numerical_capacitance(holes, electrons, temperature, depth,
                          bias_charge=0.0, **options):
    """d(gate charge)/d(potential at first node) by central difference."""
    dq = 0.01 * np.sqrt(EPS_SI * kB * temperature * holes)
    upper = solve_potential(bias_charge + dq, holes, electrons,
                            temperature, depth, **options)[1][0]
    lower = solve_potential(bias_charge - dq, holes, electrons,
                            temperature, depth, **options)[1][0]
    return 2 * dq / (upper - lower)


def scaled_field(u):
    return np.sign(u) * np.sqrt(2 * (np.exp(-u) + u - 1))


def capacitance_ratio(u):
    return (1 - np.exp(-u)) / scaled_field(u)


# Worked example: rough typical values for a p-type test wafer
T = 300.0
N_A = 1e22            # 1e16 cm^-3
n_i = 1e16            # 1e10 cm^-3, rough
t_ox = 10e-9
vt = kB * T / q
p0 = N_A / 2 + np.sqrt(N_A**2 / 4 + n_i**2)
n0 = n_i**2 / p0
L_D = debye_length(p0, T)
C_s = EPS_SI / L_D
C_ox = EPS_OX / t_ox
C_fb = 1 / (1 / C_ox + 1 / C_s)
deep = 30 * L_D

# Debye law over doping and temperature
worst = 0.0
for density, temp in ((1e21, 300.0), (1e22, 250.0), (1e23, 400.0)):
    length = debye_length(density, temp)
    numeric = numerical_capacitance(density, 0.0, temp, 30 * length)
    worst = max(worst, abs(numeric * length / EPS_SI - 1))
assert worst < 2e-5
C_numeric = numerical_capacitance(p0, n0, T, deep)
assert abs(C_numeric / C_s - 1) < 2e-5

# Exponential profile for a small surface potential
x, phi = solve_potential(1e-3 * C_s * vt, p0, n0, T, deep)
for multiple in (0.5, 1.0, 3.0):
    value = np.interp(multiple * L_D, x, phi) / phi[0]
    assert abs(value / np.exp(-multiple) - 1) < 1e-3

# Two-carrier screening and a contact at finite depth
for ratio in (0.3, 1.0):
    numeric = numerical_capacitance(p0, ratio * p0, T, deep)
    assert abs(numeric / (C_s * np.sqrt(1 + ratio)) - 1) < 2e-5
numeric = numerical_capacitance(p0, n0, T, 2 * L_D)
assert abs(numeric / (C_s / np.tanh(2.0)) - 1) < 2e-5

# Capacitance away from flat band, and its expansion
for sign in (-1, 1):
    charge = sign * 0.4 * C_s * vt
    u_surface = solve_potential(charge, p0, n0, T, deep)[1][0] / vt
    assert abs(scaled_field(u_surface) / (sign * 0.4) - 1) < 2e-5
    numeric = numerical_capacitance(p0, n0, T, deep, bias_charge=charge)
    assert abs(numeric / (C_s * capacitance_ratio(u_surface)) - 1) < 2e-5
u = sp.symbols("u")
squared = (1 - sp.exp(-u))**2 / (2 * (sp.exp(-u) + u - 1))
difference = squared - (1 - u / 3 + u**2 / 12)**2
assert sp.simplify(sp.series(difference, u, 0, 3).removeO()) == 0
u10 = 0.010 / vt
swing = (scaled_field(u10) - scaled_field(-u10)) / (2 * u10)
assert abs(swing - (1 + u10**2 / 36)) < 5e-5

# Oxide meshed explicitly
C_gate_numeric = numerical_capacitance(p0, n0, T, deep, oxide=t_ox)
assert abs(C_gate_numeric / C_fb - 1) < 2e-5

# Quantum exclusion of a thermal hole gas from a hard wall
m_hole = 0.3 * const.m_e      # rough mass normal to the interface
lam = const.h / np.sqrt(2 * np.pi * m_hole * kB * T)


def wall_profile(wavelength):
    return lambda pos: 1 - np.exp(-4 * np.pi * (pos / wavelength)**2)


for y in (0.1, 0.3):          # position in thermal wavelengths
    top = quad(lambda k: 2 * np.sin(k * y)**2
               * np.exp(-k**2 / (4 * np.pi)), 0, 40, limit=200)[0]
    norm = quad(lambda k: np.exp(-k**2 / (4 * np.pi)), 0, 40)[0]
    assert abs(top / norm - wall_profile(1.0)(y)) < 1e-7
empty = quad(lambda y: 1 - wall_profile(1.0)(y), 0, 5)[0]
assert abs(empty - 0.25) < 1e-7
dead = lam / 4
small = 0.01                 # empty layer / Debye length for the limit test
numeric = numerical_capacitance(p0, n0, T, deep,
                                hole_profile=wall_profile(4 * small * L_D))
assert abs((numeric / C_numeric - 1) / small + 2 / 3) < 0.02
C_wall = numerical_capacitance(p0, n0, T, deep,
                               hole_profile=wall_profile(lam))
wall_change = C_wall / C_numeric - 1

# Debye-Hueckel correlation of holes in a uniform background
l_B = q**2 / (4 * np.pi * EPS_SI * kB * T)


def free_energy(s):          # per background hole, in units of k T
    kappa = mp.sqrt(4 * mp.pi * l_B * p0 * s)
    return s * (mp.log(s) - 1) - kappa**3 / (12 * mp.pi * p0)


stiffness = float(mp.diff(free_energy, 1, 2))
assert abs(stiffness - (1 - l_B / (4 * L_D))) < 1e-8
correlation_change = 1 / np.sqrt(1 - l_B / (4 * L_D)) - 1

# Incomplete ionisation of boron: rough level 45 meV, degeneracy 4
N_v = 3e25                   # 3e19 cm^-3, rough
p_level = N_v / 4 * np.exp(-0.045 / vt)
p_bulk = brentq(lambda p: p - N_A / (1 + p / p_level), 0.01 * N_A, N_A,
                xtol=1e8, rtol=1e-14)
fraction = p_bulk / N_A


def net_charge(v):           # in units of q N_A, v = q phi / k T
    p = p_bulk * np.exp(-v)
    return p / N_A - 1 / (1 + p / p_level)


response = -(net_charge(1e-4) - net_charge(-1e-4)) / 2e-4
assert abs(response - fraction * (2 - fraction)) < 1e-7
follow_change = np.sqrt(fraction * (2 - fraction)) - 1
frozen_change = np.sqrt(fraction) - 1

# Fermi-Dirac statistics
def fermi(order, eta):
    return float(-mp.re(mp.polylog(order + 1, -mp.exp(eta))))


eta = brentq(lambda e: fermi(0.5, e) - p0 / N_v, -15.0, 0.0)
fermi_change = np.sqrt(fermi(-0.5, eta) / fermi(0.5, eta)) - 1
fermi_check = (fermi(0.5, eta + 1e-3) - fermi(0.5, eta - 1e-3)) / 2e-3
assert abs(fermi_check / fermi(-0.5, eta) - 1) < 1e-5

# Traps, relaxation and oxide field
D_it = 1e14                  # per m^2 per eV = 1e10 cm^-2 eV^-1, rough
C_it = q * D_it
mobility = 0.04              # 400 cm^2/Vs, rough
tau = EPS_SI / (q * p0 * mobility)
oxide_field = vt / L_D * scaled_field(u10) * EPS_SI / EPS_OX

uF = 100.0                   # F/m^2 to uF/cm^2
print(f"Temperature: {T:.0f} K")
print(f"Acceptor density: {N_A/1e6:.2e} cm^-3")
print(f"Oxide thickness: {t_ox*1e9:.1f} nm")
print(f"Relative permittivity Si, SiO2: {EPS_SI/eps0:.1f}, {EPS_OX/eps0:.1f}")
print(f"Thermal voltage: {vt*1e3:.3f} mV")
print(f"Debye length: {L_D*1e9:.2f} nm")
print(f"Silicon flat-band capacitance, formula: {C_s*uF:.4f} uF/cm^2")
print(f"Same, nonlinear numerical: {C_numeric*uF:.4f} uF/cm^2")
print(f"Largest relative error, doping/T scan: {worst:.1e}")
print(f"Oxide capacitance: {C_ox*uF:.4f} uF/cm^2")
print(f"Total flat-band capacitance, formula: {C_fb*uF:.4f} uF/cm^2")
print(f"Same, with meshed oxide: {C_gate_numeric*uF:.4f} uF/cm^2")
print(f"Total / oxide capacitance: {C_fb/C_ox:.4f}")
print(f"SiO2 thickness equivalent to L_D: {L_D*EPS_OX/EPS_SI*1e9:.2f} nm")
for density in (1e21, 1e22, 1e23):
    length = debye_length(density, T)
    print(f"Doping {density/1e6:.0e} cm^-3: L_D {length*1e9:.2f} nm, "
          f"C_s {EPS_SI/length*uF:.4f} uF/cm^2")
print(f"Reduced potential at 10 mV: {u10:.4f}")
print(f"C_s change at phi_s = +10 mV: {100*(capacitance_ratio(u10)-1):.2f} %")
print(f"C_s change at phi_s = -10 mV: {100*(capacitance_ratio(-u10)-1):.2f} %")
print(f"C_s change, symmetric 10 mV swing: {100*(swing-1):.3f} %")
print(f"Hole mass normal to wall (rough): {m_hole/const.m_e:.2f} m_e")
print(f"Hole thermal wavelength: {lam*1e9:.2f} nm")
print(f"Equivalent empty layer: {dead*1e9:.2f} nm")
print(f"C_s change, quantum wall, numerical: {100*wall_change:.2f} %")
print(f"Same, first-order estimate: {-200/3*dead/L_D:.2f} %")
print(f"Length l_B: {l_B*1e9:.2f} nm")
print(f"Mean holes in a cube of side L_D: {p0*L_D**3:.2f}")
print(f"C_s change, hole correlation, uniform bulk only: {100*correlation_change:.2f} %")
print(f"Valence-band density (rough): {N_v/1e6:.1e} cm^-3")
print(f"Ionised boron fraction: {fraction:.4f}")
print(f"C_s change, dopants follow signal: {100*follow_change:.4f} %")
print(f"C_s change, dopants frozen: {100*frozen_change:.3f} %")
print(f"C_s change, Fermi-Dirac: {100*fermi_change:.4f} %")
print(f"Trap density (rough): {D_it/1e4:.1e} cm^-2 eV^-1")
print(f"Trap capacitance / C_s: {100*C_it/C_s:.2f} %")
print(f"Hole mobility (rough): {mobility*1e4:.0f} cm^2/Vs")
print(f"Dielectric relaxation time: {tau*1e12:.2f} ps")
print(f"Angular frequency x relaxation time, 1 MHz: {2*np.pi*1e6*tau:.1e}")
print(f"Minority / majority density: {n0/p0:.1e}")
print(f"Oxide field at phi_s = +10 mV: {oxide_field/1e8:.4f} MV/cm")
print("checks complete")
```

Running it gives:

```
Temperature: 300 K
Acceptor density: 1.00e+16 cm^-3
Oxide thickness: 10.0 nm
Relative permittivity Si, SiO2: 11.7, 3.9
Thermal voltage: 25.852 mV
Debye length: 40.88 nm
Silicon flat-band capacitance, formula: 0.2534 uF/cm^2
Same, nonlinear numerical: 0.2534 uF/cm^2
Largest relative error, doping/T scan: 2.6e-06
Oxide capacitance: 0.3453 uF/cm^2
Total flat-band capacitance, formula: 0.1461 uF/cm^2
Same, with meshed oxide: 0.1461 uF/cm^2
Total / oxide capacitance: 0.4232
SiO2 thickness equivalent to L_D: 13.63 nm
Doping 1e+15 cm^-3: L_D 129.29 nm, C_s 0.0801 uF/cm^2
Doping 1e+16 cm^-3: L_D 40.88 nm, C_s 0.2534 uF/cm^2
Doping 1e+17 cm^-3: L_D 12.93 nm, C_s 0.8013 uF/cm^2
Reduced potential at 10 mV: 0.3868
C_s change at phi_s = +10 mV: -11.73 %
C_s change at phi_s = -10 mV: 14.23 %
C_s change, symmetric 10 mV swing: 0.416 %
Hole mass normal to wall (rough): 0.30 m_e
Hole thermal wavelength: 7.86 nm
Equivalent empty layer: 1.96 nm
C_s change, quantum wall, numerical: -3.06 %
Same, first-order estimate: -3.20 %
Length l_B: 4.76 nm
Mean holes in a cube of side L_D: 0.68
C_s change, hole correlation, uniform bulk only: 1.49 %
Valence-band density (rough): 3.0e+19 cm^-3
Ionised boron fraction: 0.9925
C_s change, dopants follow signal: -0.0028 %
C_s change, dopants frozen: -0.375 %
C_s change, Fermi-Dirac: -0.0059 %
Trap density (rough): 1.0e+10 cm^-2 eV^-1
Trap capacitance / C_s: 0.63 %
Hole mobility (rough): 400 cm^2/Vs
Dielectric relaxation time: 1.62 ps
Angular frequency x relaxation time, 1 MHz: 1.0e-05
Minority / majority density: 1.0e-12
Oxide field at phi_s = +10 mV: 0.0069 MV/cm
checks complete
```
